# Electron Density at a Polar AlGaN/GaN Junction from Gauss's Law: a program that tests the result

```python
"""
Result under test: sheet density n of electrons at a polar heterojunction,
    n = sigma - N_f - eps_b/(4 pi d) * (phi_B + E_F - Delta)      (atomic units)
sigma  : polarization of barrier minus that of channel (z points into the crystal)
N_f    : fixed negative charge per area deep in the buffer
d      : barrier thickness;  eps_b, eps_c : permittivities of barrier and channel
phi_B  : barrier band edge at the surface minus Fermi level
Delta  : conduction-band offset;  E_F : Fermi level minus channel edge at junction
The formula is compared with a Schroedinger-Poisson solution on a grid, which
knows only the polarizations, the pinned surface and the far field.
Zero temperature, one parabolic mass, Hartree level, no holes.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import ai_zeros

HARTREE = physical_constants["Hartree energy in eV"][0]
BOHR = physical_constants["Bohr radius"][0] * 1e10      # angstrom
PI4 = 4 * np.pi
AREAL = BOHR**2            # multiplies a density per square angstrom -> a.u.

# Model parameters, converted to atomic units
pol_barrier = 0.0030 * AREAL
pol_channel = 0.0020 * AREAL
fixed_charge = 0.0001 * AREAL
phi_B = 1.5 / HARTREE
offset = 0.4 / HARTREE
eps_b, eps_c, mass = 9.0, 10.0, 0.2
thickness_main = 200.0     # angstrom
sigma = pol_barrier - pol_channel
STEP = 0.5                 # grid step, angstrom
CHANNEL = 400.0            # channel depth on the grid, angstrom


def solve_junction(d_ang, penetrate=False, polarity=1.0):
    """Self-consistent solution; Fermi level is the zero of energy."""
    h = STEP / BOHR
    J = int(round(d_ang / STEP))              # junction node
    M = J + int(round(CHANNEL / STEP))        # last node
    z = h * np.arange(M + 1)
    in_barrier = np.arange(M) < J             # intervals between nodes
    eps = np.where(in_barrier, eps_b, eps_c)
    pol = polarity * np.where(in_barrier, pol_barrier, pol_channel)
    # U is the channel-type band edge; the barrier edge is U + offset
    U = np.empty(M + 1)
    U_surface = phi_B - offset
    U_junction = -0.3 / HARTREE
    U[:J + 1] = np.linspace(U_surface, U_junction, J + 1)
    depth = z[J:] - z[J]
    U[J:] = (U_junction + 0.4 / HARTREE * (1 - np.exp(-depth * BOHR / 40))
             + PI4 * fixed_charge / eps_c * depth)
    first = 1 if penetrate else J + 1         # wavefunction nodes first..M-1
    step_edge = np.zeros(M + 1)
    if penetrate:
        step_edge[:J] = offset
        step_edge[J] = offset / 2
    off = np.full(M - 1 - first, -0.5 / (mass * h * h))
    for _ in range(300):
        diag = 1 / (mass * h * h) + (U + step_edge)[first:M]
        levels, vec = eigh_tridiagonal(diag, off, select="i",
                                       select_range=(0, 5))
        prob = np.zeros((M + 1, 6))
        prob[first:M] = vec**2 / h
        new = U.copy()
        settled = False
        for _ in range(100):                  # Newton solution of Gauss's law
            room = -levels[None, :] - (new - U)[:, None]
            dens = mass / np.pi * np.sum(np.maximum(room, 0) * prob, axis=1)
            slope = -mass / np.pi * np.sum((room > 0) * prob, axis=1)
            flux = eps * np.diff(new) / h
            res = np.zeros(M + 1)
            res[0] = new[0] - U_surface
            res[1:M] = (np.diff(flux) + PI4 * h * dens[1:M]
                        + PI4 * np.diff(pol))
            res[M] = PI4 * fixed_charge - flux[-1]
            band = np.zeros((3, M + 1))
            band[1, 0] = 1.0
            band[1, 1:M] = -(eps[1:] + eps[:-1]) / h + PI4 * h * slope[1:M]
            band[1, M] = -eps[-1] / h
            band[0, 2:] = eps[1:] / h
            band[2, :M - 1] = eps[:-1] / h
            band[2, M - 1] = eps[-1] / h
            change = solve_banded((1, 1), band, -res)
            new = new + change
            if np.max(np.abs(change)) < 1e-10:
                settled = True
                break
        assert settled, "Newton iteration did not settle"
        shift = np.max(np.abs(new - U))
        if shift < 1e-8:
            break
        U = U + 0.7 * (new - U)
    assert shift < 1e-8, "self-consistency not reached"
    inside = h * np.sum(dens[:J])
    moment = h * np.sum(dens[:J] * (z[J] - z[:J])) / z[J]
    return dict(n=h * np.sum(dens), EF=-new[J], levels=levels,
                inside=inside, moment=moment, drop=new[0] - new[J])


def gauss_density(d_ang, EF, n_fixed=fixed_charge):
    d = d_ang / BOHR
    return sigma - n_fixed - eps_b / (PI4 * d) * (phi_B + EF - offset)


def trial_level(n, n_fixed=fixed_charge):
    """Fermi energy, subband level and exponent from the trial function."""
    b = (48 * np.pi * mass / eps_c * (n_fixed + 11 * n / 32))**(1 / 3)
    E0 = b * b / (8 * mass) + PI4 / eps_c * (3 * n_fixed + 33 * n / 16) / b
    return E0 + np.pi * n / mass, E0, b


def closed_density(d_ang, n_fixed=fixed_charge):
    def gap(n):
        return n - gauss_density(d_ang, trial_level(n, n_fixed)[0], n_fixed)
    return brentq(gap, 1e-10, sigma - n_fixed, xtol=1e-16)


# Trial-function integrals from their definitions, exponent b = 1
x, y = sp.symbols("x y", positive=True)
wave = x * sp.exp(-x / 2) / sp.sqrt(2)
rho = sp.expand(wave**2)
kinetic = sp.integrate(sp.expand(sp.diff(wave, x)**2), (x, 0, sp.oo)) / 2
mean_depth = sp.integrate(x * rho, (x, 0, sp.oo))
inner = sp.integrate(x * rho, (x, 0, y))
mean_min = 2 * sp.integrate(sp.expand(rho.subs(x, y) * inner), (y, 0, sp.oo))
assert sp.simplify(kinetic - sp.Rational(1, 8)) == 0
assert sp.simplify(mean_depth - 3) == 0
assert sp.simplify(mean_min - sp.Rational(33, 16)) == 0

# Exponent: numerical minimum of the energy per electron
n_closed = closed_density(thickness_main)
EF_closed, E0_closed, b_closed = trial_level(n_closed)
kin, dep, mn = float(kinetic), float(mean_depth), float(mean_min)


def energy_per_electron(b):
    return (kin * b * b / mass
            + PI4 / eps_c * (dep * fixed_charge + mn * n_closed / 2) / b)


b_min = minimize_scalar(energy_per_electron, bounds=(0.005, 0.5),
                        method="bounded", options={"xatol": 1e-9}).x
assert abs(b_min / b_closed - 1) < 1e-4

# Main formula against the grid solution, impenetrable junction
scan = []
for d_ang in (100.0, 200.0, 300.0):
    s = solve_junction(d_ang)
    assert s["n"] > 0
    assert abs(gauss_density(d_ang, s["EF"]) / s["n"] - 1) < 1e-6
    n_trial = closed_density(d_ang)
    assert abs(n_trial / s["n"] - 1) < 0.02   # variational level, not exact
    scan.append((d_ang, s["n"], n_trial))
    if d_ang == thickness_main:
        hard = s
assert scan[0][1] < scan[1][1] < scan[2][1] < sigma - fixed_charge
assert hard["levels"][1] > 0                  # only one subband is filled
assert abs(-mass * hard["levels"][0] / np.pi / hard["n"] - 1) < 1e-4
assert abs(EF_closed / hard["EF"] - 1) < 0.08

# Electrons allowed to enter the barrier
soft = solve_junction(thickness_main, penetrate=True)
soft_plain = gauss_density(thickness_main, soft["EF"])
assert abs((soft_plain + soft["moment"]) / soft["n"] - 1) < 1e-6
assert soft["moment"] / soft["n"] > 1e-5      # the added term is resolved

# Onset thickness: grid solution on both sides of the predicted value
far_field = PI4 * fixed_charge / eps_c
EF_onset = -ai_zeros(1)[0][0] * (far_field**2 / (2 * mass))**(1 / 3)
d_onset = (eps_b * (phi_B + EF_onset - offset)
           / (PI4 * (sigma - fixed_charge)) * BOHR)
d_below = STEP * np.floor((d_onset - 1) / STEP)
d_above = STEP * np.ceil((d_onset + 1) / STEP)
n_below = solve_junction(d_below)["n"]
n_above = solve_junction(d_above)["n"]
assert n_below == 0 and n_above > 0

# Reversed polarity must leave the junction without electrons
n_reversed = solve_junction(thickness_main, polarity=-1.0)["n"]
assert n_reversed == 0

# Without fixed buffer charge the one-subband trial state is inconsistent
n_free = closed_density(thickness_main, 0.0)
EF_free, _, b_free = trial_level(n_free, 0.0)
plateau = PI4 * n_free / eps_c * dep / b_free
assert EF_free > plateau


def show(label, value, unit, fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


A2 = "per square angstrom"
print("INPUT")
show("barrier polarization (e)", pol_barrier / AREAL, A2)
show("channel polarization (e)", pol_channel / AREAL, A2)
show("polarization step sigma (e)", sigma / AREAL, A2)
show("fixed buffer charge N_f", fixed_charge / AREAL, A2)
show("barrier thickness", thickness_main, "angstrom", ".1f")
show("surface barrier", phi_B * HARTREE, "eV", ".2f")
show("conduction offset", offset * HARTREE, "eV", ".2f")
show("barrier permittivity", eps_b, "", ".1f")
show("channel permittivity", eps_c, "", ".1f")
show("effective mass", mass, "electron masses", ".2f")
print("TRIAL-FUNCTION SOLUTION")
show("density", n_closed / AREAL, A2, ".4e")
show("density, converted", n_closed / AREAL * 1e16, "per cm^2", ".3e")
show("subband level E_0", E0_closed * HARTREE, "eV")
show("filling pi n/m", np.pi * n_closed / mass * HARTREE, "eV")
show("Fermi energy E_F", EF_closed * HARTREE, "eV")
show("mean electron depth 3/b", 3 / b_closed * BOHR, "angstrom", ".2f")
show("barrier potential drop",
     (phi_B + EF_closed - offset) * HARTREE, "eV")
show("eps_b/(4 pi d)", eps_b * BOHR / (PI4 * thickness_main)
     / AREAL / HARTREE, A2 + " per eV", ".4e")
show("density if E_F is set to 0",
     gauss_density(thickness_main, 0.0) / AREAL, A2, ".4e")
print("GRID SOLUTION, IMPENETRABLE JUNCTION")
show("density", hard["n"] / AREAL, A2, ".4e")
show("Fermi energy E_F", hard["EF"] * HARTREE, "eV")
show("first level minus Fermi level", hard["levels"][0] * HARTREE, "eV")
show("second level minus Fermi level", hard["levels"][1] * HARTREE, "eV")
show("Gauss formula with grid E_F",
     gauss_density(thickness_main, hard["EF"]) / AREAL, A2, ".4e")
print("GRID SOLUTION, FINITE OFFSET")
show("density", soft["n"] / AREAL, A2, ".4e")
show("Fermi energy E_F", soft["EF"] * HARTREE, "eV")
show("share of electrons in barrier",
     100 * soft["inside"] / soft["n"], "percent", ".2f")
show("formula without penetration term", soft_plain / AREAL, A2, ".4e")
show("penetration term", soft["moment"] / AREAL, A2, ".3e")
print("THICKNESS DEPENDENCE (grid density, trial density)")
for d_ang, n_grid, n_trial in scan:
    print(f"d = {d_ang:.0f} angstrom: {n_grid / AREAL:.4e}, "
          f"{n_trial / AREAL:.4e} {A2}")
show("thick-barrier limit", (sigma - fixed_charge) / AREAL, A2, ".4e")
print("ONSET AND POLARITY")
show("Fermi energy at onset", EF_onset * HARTREE, "eV")
show("onset thickness", d_onset, "angstrom", ".2f")
show(f"grid density at {d_below:.1f} angstrom", n_below / AREAL, A2, ".3e")
show(f"grid density at {d_above:.1f} angstrom", n_above / AREAL, A2, ".3e")
show("grid density, reversed polarity", n_reversed / AREAL, A2, ".3e")
print("TRIAL STATE WITH N_f = 0")
show("density", n_free / AREAL, A2, ".4e")
show("Fermi energy", EF_free * HARTREE, "eV")
show("far band edge above junction edge", plateau * HARTREE, "eV")
print("done: every assertion held")
```

It prints:

```
INPUT
barrier polarization (e): 0.0030 per square angstrom
channel polarization (e): 0.0020 per square angstrom
polarization step sigma (e): 0.0010 per square angstrom
fixed buffer charge N_f: 0.0001 per square angstrom
barrier thickness: 200.0 angstrom
surface barrier: 1.50 eV
conduction offset: 0.40 eV
barrier permittivity: 9.0
channel permittivity: 10.0
effective mass: 0.20 electron masses
TRIAL-FUNCTION SOLUTION
density: 5.3991e-04 per square angstrom
density, converted: 5.399e+12 per cm^2
subband level E_0: 0.2833 eV
filling pi n/m: 0.0646 eV
Fermi energy E_F: 0.3480 eV
mean electron depth 3/b: 25.50 angstrom
barrier potential drop: 1.4480 eV
eps_b/(4 pi d): 2.4869e-04 per square angstrom per eV
density if E_F is set to 0: 6.2645e-04 per square angstrom
GRID SOLUTION, IMPENETRABLE JUNCTION
density: 5.4114e-04 per square angstrom
Fermi energy E_F: 0.3430 eV
first level minus Fermi level: -0.0648 eV
second level minus Fermi level: 0.0345 eV
Gauss formula with grid E_F: 5.4114e-04 per square angstrom
GRID SOLUTION, FINITE OFFSET
density: 5.6150e-04 per square angstrom
Fermi energy E_F: 0.2640 eV
share of electrons in barrier: 5.78 percent
formula without penetration term: 5.6080e-04 per square angstrom
penetration term: 7.029e-07 per square angstrom
THICKNESS DEPENDENCE (grid density, trial density)
d = 100 angstrom: 2.4490e-04, 2.4299e-04 per square angstrom
d = 200 angstrom: 5.4114e-04, 5.3991e-04 per square angstrom
d = 300 angstrom: 6.5346e-04, 6.5256e-04 per square angstrom
thick-barrier limit: 9.0000e-04 per square angstrom
ONSET AND POLARITY
Fermi energy at onset: 0.0927 eV
onset thickness: 65.91 angstrom
grid density at 64.5 angstrom: 0.000e+00 per square angstrom
grid density at 67.0 angstrom: 1.020e-05 per square angstrom
grid density, reversed polarity: 0.000e+00 per square angstrom
TRIAL STATE WITH N_f = 0
density: 6.3867e-04 per square angstrom
Fermi energy: 0.3529 eV
far band edge above junction edge: 0.3217 eV
done: every assertion held
```
